**Cavity elimination and the Purcell factor: numerical tests**

An emitter coupled with strength \(g\) to a cavity of energy decay rate \(\kappa\) acquires the added decay \(4g^2/\kappa\) on resonance when \(g\) and its other decay rate \(\gamma\) are much smaller than \(\kappa\). The program propagates the full master equation and asserts agreement with the reduced rates and level shift, the exact resonant root, and the formulas for dephasing, radiative yield and cavity-emitted fraction. For a driven, detuned emitter it asserts that the errors of the reduced state and of the one-photon blocks fall roughly fourfold when \(g\) is halved and the drive and \(\gamma\), both set proportional to \(g^2\), are quartered with it. This is not a general \(g^2\) law: with detuning, a drive held fixed while \(\gamma\) shrinks as \(g^2\) leaves a steady-state error of order drive\(/\kappa\) that does not fall with \(g\). It also asserts that the population decays monotonically at \(g=0.2\kappa\) and revives at \(g=0.5\kappa\). The equality of the cooperativity \(C=4g^2/(\kappa\gamma)\) and the Purcell factor is tested with a field amplitude from the numerical energy of a box mode and a free decay rate from an explicit sum over plane waves. That route gives 15.17, against 15.20 from the geometric formula; the difference is within the tolerance set for the finite frequency window of the sum. In the example the lifetime falls from 51.1 ns to 3.15 ns, provided that emission into all other modes keeps its free-medium rate, as it nearly does in a cavity open to most directions.

## Numerical verification

```python
"""
Result under test: a two-level emitter in a lossy cavity, with g, gamma and any
drive much smaller than kappa, obeys a master equation of its own with the added decay
    g^2 kappa / (kappa^2/4 + delta^2)      (4 g^2/kappa on resonance)
and the level shift -g^2 delta / (kappa^2/4 + delta^2).  The cooperativity
C = 4 g^2/(kappa gamma) equals the Purcell factor 3 (lambda/n)^3 Q/(4 pi^2 V)
when gamma is the radiative rate in the uniform medium.

Symbols: g coupling (angular frequency), kappa and gamma energy decay rates of
cavity and emitter, delta = cavity minus emitter frequency, drive = Rabi
frequency of a resonant drive on the emitter, dephasing = extra decay rate of
the optical coherence, Q quality factor, V mode volume, n refractive index.
Model tests use kappa = 1 as the unit of rate.
"""
import numpy as np
from scipy.linalg import expm
from scipy.constants import hbar, c, epsilon_0, mu_0, pi

LOWER = np.array([[0, 1], [0, 0]], dtype=complex)   # |g><e|, order (g, e)
EXCITED = LOWER.conj().T @ LOWER


def liouvillian(hamiltonian, jumps):
    """Matrix acting on the row-major vector of the density matrix."""
    one = np.eye(len(hamiltonian))
    result = -1j * (np.kron(hamiltonian, one) - np.kron(one, hamiltonian.T))
    for rate, jump in jumps:
        number = jump.conj().T @ jump
        result = result + rate * (np.kron(jump, jump.conj())
                                  - 0.5 * np.kron(number, one)
                                  - 0.5 * np.kron(one, number.T))
    return result


def full_model(g, gamma, delta=0.0, drive=0.0, dephasing=0.0, levels=2):
    """Liouvillian of emitter plus cavity, with kappa = 1."""
    a = np.kron(np.diag(np.sqrt(np.arange(1, levels)), 1), np.eye(2))
    s = np.kron(np.eye(levels), LOWER)
    ad, sd = a.conj().T, s.conj().T
    h = delta * ad @ a + g * (ad @ s + a @ sd) + 0.5 * drive * (s + sd)
    jumps = [(1.0, a), (gamma, s), (2 * dephasing, sd @ s)]
    return liouvillian(h, jumps), a, s


def start_state(emitter, levels=2):
    vacuum = np.zeros((levels, levels), dtype=complex)
    vacuum[0, 0] = 1
    return np.kron(vacuum, emitter)


def late_rates(g, gamma, time=80.0, **options):
    """Population decay rate and log-derivative of <sigma> after the transient."""
    generator, a, s = full_model(g, gamma, **options)
    rho0 = start_state(0.5 * np.ones((2, 2)))
    vector = expm(generator * time) @ rho0.ravel()
    rho = vector.reshape(rho0.shape)
    slope = (generator @ vector).reshape(rho0.shape)
    excited = s.conj().T @ s
    population_rate = -(np.trace(excited @ slope) / np.trace(excited @ rho)).real
    return population_rate, np.trace(s @ slope) / np.trace(s @ rho)


# --- resonant decay: leading term, first correction, exact root -------------
for g in (0.04, 0.02):
    gamma = g**2
    added = late_rates(g, gamma)[0] - gamma
    error = added / (4 * g**2) - 1
    assert abs(error / (gamma + 4 * g**2) - 1) < 0.05   # next order is g^2

table = []
table_gamma = 0.01
for g in (0.02, 0.05, 0.10, 0.20):
    rate = late_rates(g, table_gamma)[0]
    root = (1 + table_gamma) / 2 - np.sqrt((1 - table_gamma)**2 / 4 - 4 * g**2)
    assert abs(rate / root - 1) < 1e-6
    table.append((g, rate - table_gamma, 4 * g**2))


# --- monotone decay below 4g = kappa - gamma, revival above it --------------
def population_history(g, step=0.25, count=80):
    generator, a, s = full_model(g, table_gamma)
    propagator = expm(generator * step)
    vector = start_state(EXCITED).ravel()
    history = []
    for _ in range(count):
        history.append(np.trace(s.conj().T @ s @ vector.reshape(4, 4)).real)
        vector = propagator @ vector
    return np.array(history)


assert np.all(np.diff(population_history(0.20)) < 0)
strong = population_history(0.50)
first_rise = int(np.argmax(np.diff(strong) > 0))
revival = strong[first_rise:].max()
assert first_rise > 0 and revival > 1e-3 and revival > 5 * strong[first_rise]

# --- detuned cavity: decay and shift ----------------------------------------
g, gamma, delta = 0.02, 4e-4, 0.7
rate, coherence = late_rates(g, gamma, delta=delta)
lorentz = 0.25 + delta**2
assert abs((rate - gamma) / (g**2 / lorentz) - 1) < 0.01
assert abs(-coherence.imag / (-g**2 * delta / lorentz) - 1) < 0.01
assert abs(-2 * coherence.real / rate - 1) < 1e-6


# --- driven emitter: reduced equation and slaved photon blocks --------------
def driven_errors(g, delta=0.3, levels=4):
    gamma, drive = g**2, 3 * g**2
    generator = full_model(g, gamma, delta, drive, levels=levels)[0]
    width = 0.25 + delta**2
    added, shift = g**2 / width, -g**2 * delta / width
    h_emitter = 0.5 * drive * (LOWER + LOWER.conj().T) + shift * EXCITED
    reduced = liouvillian(h_emitter, [(gamma + added, LOWER)])
    ground = np.diag([1.0 + 0j, 0.0])
    distances = []
    for scaled_time in (0.3, 0.8, 2.0):
        time = scaled_time / g**2
        vector = expm(generator * time) @ start_state(ground, levels).ravel()
        blocks = vector.reshape(levels, 2, levels, 2)
        emitter = np.einsum('minj,mn->ij', blocks, np.eye(levels))
        model = (expm(reduced * time) @ ground.ravel()).reshape(2, 2)
        distances.append(0.5 * np.abs(np.linalg.eigvalsh(emitter - model)).sum())
    rho00, rho10, rho11 = blocks[0, :, 0], blocks[1, :, 0], blocks[1, :, 1]
    slaved10 = -1j * g * LOWER @ rho00 / (0.5 + 1j * delta)
    slaved11 = added * LOWER @ rho00 @ LOWER.conj().T
    norm = np.linalg.norm
    return np.array([max(distances), norm(rho10 - slaved10) / norm(rho10),
                     norm(rho11 - slaved11) / norm(rho11)])


coarse, fine = driven_errors(0.05), driven_errors(0.025)
assert np.all(coarse < 0.05)
assert np.all(coarse / fine > 3) and np.all(coarse / fine < 5)  # drive and gamma scale as g^2

# --- worked example in SI units ---------------------------------------------
dipole, wavelength, index, quality, volume_ratio = 1e-29, 600e-9, 1.5, 2000, 10
medium_wavelength = wavelength / index
volume = volume_ratio * medium_wavelength**3
omega = 2 * pi * c / wavelength
kappa = omega / quality
coupling = dipole * np.sqrt(omega / (2 * hbar * epsilon_0 * index**2 * volume))
free_rate = index * omega**3 * dipole**2 / (3 * pi * epsilon_0 * hbar * c**3)
added_rate = 4 * coupling**2 / kappa
cooperativity = added_rate / free_rate
purcell = 3 * medium_wavelength**3 * quality / (4 * pi**2 * volume)

# Free decay from an explicit sum over plane waves in a large periodic box.
# The finite frequency window shifts the sum by about 3*(0.025)^2 = 0.2 percent.
radius, reach, window = 40, 47, 0.025 * omega
m = np.arange(-reach, reach + 1)
mx, my, mz = np.meshgrid(m, m, m, indexing='ij', sparse=True)
square = (mx**2 + my**2 + mz**2).astype(float)
square[reach, reach, reach] = 1.0        # static mode, weight is negligible
mode_omega = omega * np.sqrt(square) / radius
box_volume = (radius * medium_wavelength)**3
mode_g2 = (dipole**2 * (1 - mz**2 / square) * mode_omega
           / (2 * hbar * epsilon_0 * index**2 * box_volume))
weight = np.exp(-(mode_omega - omega)**2 / (2 * window**2))
summed_rate = 2 * pi * np.sum(mode_g2 * weight) / (np.sqrt(2 * pi) * window)
assert abs(summed_rate / free_rate - 1) < 0.004

# Cavity field from electric plus magnetic vacuum energy of a closed box mode
# E_y = sin(pi x/side) sin(pi z/side) that has the same frequency and volume.
side, height, points = medium_wavelength / np.sqrt(2), 80 * medium_wavelength, 400
spacing = side / points
x = (np.arange(points) + 0.5) * spacing
field = np.outer(np.sin(pi * x / side), np.sin(pi * x / side))
slope_x, slope_z = np.gradient(field, spacing, edge_order=2)
cell = spacing**2 * height
electric = 0.5 * epsilon_0 * index**2 * np.sum(field**2) * cell
magnetic = 0.5 / mu_0 * np.sum(slope_x**2 + slope_z**2) / omega**2 * cell
vacuum_field = np.sqrt(0.5 * hbar * omega / (electric + magnetic))
box_coupling = dipole * vacuum_field / hbar
mode_volume = np.sum(field**2) * cell / np.max(field**2)
assert abs(mode_volume / volume - 1) < 1e-3
assert abs(box_coupling / coupling - 1) < 1e-3
numerical_c = 4 * box_coupling**2 / (kappa * summed_rate)
assert abs(numerical_c / purcell - 1) < 0.005   # window error of the mode sum

# Full master equation with the example's parameters.
g, gamma = coupling / kappa, free_rate / kappa
full_rate = late_rates(g, gamma)[0] * kappa
full_added = full_rate - free_rate
assert abs(full_added / added_rate - 1) < 1e-3

half_detuned = (late_rates(g, gamma, delta=0.5)[0] - gamma) * kappa
assert abs(half_detuned / (added_rate / 2) - 1) < 1e-3

dephased = (late_rates(g, gamma, dephasing=1.0)[0] - gamma) * kappa
assert abs(dephased / (4 * coupling**2 / (kappa + 2 * kappa)) - 1) < 1e-3

radiative_yield = 0.2
lossy_gamma = gamma / radiative_yield
lossy_c = late_rates(g, lossy_gamma)[0] / lossy_gamma - 1
assert abs(lossy_c / (radiative_yield * purcell) - 1) < 1e-3

# Photons leaving through the cavity: kappa times the time integral of <a^dag a>.
generator, a, s = full_model(g, gamma)
ground_state = start_state(np.diag([1.0, 0.0]))
source = (ground_state - start_state(EXCITED)).ravel()
integral = np.linalg.lstsq(generator, source, rcond=1e-10)[0].reshape(4, 4)
cavity_fraction = np.trace(a.conj().T @ a @ integral).real
assert abs(cavity_fraction / (cooperativity / (1 + cooperativity)) - 1) < 1e-4

# --- printed numbers ----------------------------------------------------------
print("EXAMPLE INPUT")
print(f"transition dipole: {dipole:.1e} C m")
print(f"vacuum wavelength: {wavelength * 1e9:.0f} nm")
print(f"refractive index: {index:.1f}")
print(f"quality factor: {quality}")
print(f"mode volume: {volume_ratio} (lambda/n)^3")
print("EXAMPLE RESULTS")
print(f"mode volume: {volume * 1e18:.3f} um^3")
print(f"angular frequency omega: {omega:.4e} rad/s")
print(f"cavity decay kappa: {kappa:.4e} 1/s")
print(f"coupling g: {coupling:.4e} rad/s")
print(f"free decay gamma0: {free_rate:.4e} 1/s")
print(f"g/kappa: {g:.5f}")
print(f"gamma0/kappa: {gamma:.3e}")
print(f"added decay 4g^2/kappa: {added_rate:.4e} 1/s")
print(f"added decay, full equation: {full_added:.4e} 1/s")
print(f"relative excess of full added decay: {full_added / added_rate - 1:.2e}")
print(f"predicted excess gamma/kappa+4g^2/kappa^2: {gamma + 4 * g**2:.2e}")
print(f"cooperativity from rates: {cooperativity:.3f}")
print(f"Purcell factor from geometry: {purcell:.3f}")
print(f"C from box energy and mode sum: {numerical_c:.3f}")
print(f"mode-sum gamma0 / formula: {summed_rate / free_rate:.5f}")
print(f"total rate, full equation: {full_rate:.4e} 1/s")
print(f"lifetime without cavity: {1e9 / free_rate:.2f} ns")
print(f"lifetime with cavity: {1e9 / full_rate:.3f} ns")
print(f"fraction through cavity, full: {cavity_fraction:.5f}")
print(f"C/(1+C): {cooperativity / (1 + cooperativity):.5f}")
print(f"added decay at delta=kappa/2: {half_detuned:.4e} 1/s")
print(f"added decay, dephasing=kappa: {dephased:.4e} 1/s")
print(f"C at radiative yield {radiative_yield:.1f}: {lossy_c:.3f}")
print(f"RESONANT DECAY, gamma = {table_gamma:.2f} kappa")
print("g/kappa | full added/kappa | 4g^2/kappa^2 | full/formula")
for ratio, exact, simple in table:
    print(f"{ratio:.2f} | {exact:.6f} | {simple:.6f} | {exact / simple:.4f}")
print(f"revival peak of population at g=0.5 kappa: {revival:.4f}")
print("DRIVEN EMITTER, delta=0.3 kappa, drive=3g^2/kappa, gamma=g^2/kappa")
print("errors: state distance | rho10 relative | rho11 relative")
print("g=0.050 kappa: " + " | ".join(f"{e:.5f}" for e in coarse))
print("g=0.025 kappa: " + " | ".join(f"{e:.5f}" for e in fine))
print("finished without a failed check")
```

Running it gives:

```
EXAMPLE INPUT
transition dipole: 1.0e-29 C m
vacuum wavelength: 600 nm
refractive index: 1.5
quality factor: 2000
mode volume: 10 (lambda/n)^3
EXAMPLE RESULTS
mode volume: 0.640 um^3
angular frequency omega: 3.1394e+15 rad/s
cavity decay kappa: 1.5697e+12 1/s
coupling g: 1.0805e+10 rad/s
free decay gamma0: 1.9574e+07 1/s
g/kappa: 0.00688
gamma0/kappa: 1.247e-05
added decay 4g^2/kappa: 2.9749e+08 1/s
added decay, full equation: 2.9755e+08 1/s
relative excess of full added decay: 2.02e-04
predicted excess gamma/kappa+4g^2/kappa^2: 2.02e-04
cooperativity from rates: 15.198
Purcell factor from geometry: 15.198
C from box energy and mode sum: 15.170
mode-sum gamma0 / formula: 1.00188
total rate, full equation: 3.1712e+08 1/s
lifetime without cavity: 51.09 ns
lifetime with cavity: 3.153 ns
fraction through cavity, full: 0.93825
C/(1+C): 0.93826
added decay at delta=kappa/2: 1.4873e+08 1/s
added decay, dephasing=kappa: 9.9162e+07 1/s
C at radiative yield 0.2: 3.040
RESONANT DECAY, gamma = 0.01 kappa
g/kappa | full added/kappa | 4g^2/kappa^2 | full/formula
0.02 | 0.001619 | 0.001600 | 1.0118
0.05 | 0.010206 | 0.010000 | 1.0206
0.10 | 0.042203 | 0.040000 | 1.0551
0.20 | 0.203410 | 0.160000 | 1.2713
revival peak of population at g=0.5 kappa: 0.0259
DRIVEN EMITTER, delta=0.3 kappa, drive=3g^2/kappa, gamma=g^2/kappa
errors: state distance | rho10 relative | rho11 relative
g=0.050 kappa: 0.00230 | 0.00738 | 0.00905
g=0.025 kappa: 0.00058 | 0.00185 | 0.00227
finished without a failed check
```
